# The ADC(3) self-energy: derivation, pole structure and a formaldehyde test: verification in Python

```python
# Algebraic diagrammatic construction, ADC(3), for the one-particle self-energy.
# H = H0 + lam*W (Moller-Plesset), G^-1 = w - eps - Sigma(w), Sigma = Sigma(inf) + M(w).
# Under test: M = U^T (w-K-C)^-1 U, U = lam U1 + lam^2 U2, C = lam C1 on 2p1h + 2h1p
# configurations is exact through lam^3; at a degenerate level K_d the exact order-n term
# has a pole of order n-1 with coefficient U_d^T C_dd^(n-2) U_d; to first order exact poles
# move as K_d + lam*c, c = eigenvalues of C_dd whose eigenvectors couple to U_d.  v[p,q,r,s] = <pq||rs>, t = first-order doubles,
# S3 = third-order Sigma(inf).  Reference: Fock-space H, series recursion, diagonalization.
import numpy as np, scipy.sparse as sp
from scipy.linalg import null_space, block_diag
from scipy.constants import physical_constants
from pyscf import gto, scf, mcscf, ao2mo
EV = physical_constants['Hartree energy in eV'][0]

class Exact:
    def __init__(s, h, v, eps, no, spin, sig, order):
        n = len(eps); st = np.arange(2**n); bits = (st[:, None] >> np.arange(n)) & 1
        s.c = []
        for p in range(n):
            col = st[bits[:, p] == 1]
            sign = 1.0 - 2*(bits[col, :p].sum(1) % 2)
            s.c.append(sp.csr_matrix((sign, (col ^ (1 << p), col)), shape=(2**n, 2**n)))
        H = sum(h[p, q]*(s.c[p].T @ s.c[q]) for p in range(n) for q in range(n))
        pairs = [(r, q) for r in range(n) for q in range(r+1, n)]
        A = [(s.c[q] @ s.c[r]).tocoo() for r, q in pairs]
        rr = np.concatenate([a.row for a in A]); cc = np.concatenate([a.col for a in A])
        for (p, q), a in zip(pairs, A):
            dat = np.concatenate([v[p, q, r, u]*b.data for (r, u), b in zip(pairs, A)])
            H = H + a.T.tocsr() @ sp.csr_matrix((dat, (rr, cc)), shape=H.shape)
        s.H = H.tocsr(); s.H0 = bits @ eps
        N = bits.sum(1); ms = bits @ spin
        s.idx = [np.where((N == no+k) & (ms == k*sig))[0] for k in (0, 1, -1)]
        s.rows = np.where(spin == sig)[0]; s.eps = eps[s.rows]
        s.d = [s.H0[i] for i in s.idx]
        s.W = [s.H[i][:, i].toarray() - np.diag(s.H0[i]) for i in s.idx]
        s.op = [np.array([s.c[p].T.tocsr()[s.idx[1]][:, s.idx[0]].toarray() for p in s.rows]),
                np.array([s.c[p][s.idx[2]][:, s.idx[0]].toarray() for p in s.rows])]
        ref = np.where(s.idx[0] == 2**no-1)[0][0]
        den = s.d[0][ref] - s.d[0]; den[ref] = np.inf
        s.psi = [np.eye(len(den))[ref]]; s.E = [s.d[0][ref]]; s.order = order
        for m in range(1, order+1):
            s.E.append(s.W[0][ref] @ s.psi[m-1])
            s.psi.append((s.W[0] @ s.psi[m-1]
                          - sum(s.E[k]*s.psi[m-k] for k in range(1, m+1)))/den)
        s.norm = [sum(s.psi[k] @ s.psi[m-k] for k in range(m+1)) for m in range(order+1)]
        s.x = [[(op @ f).T for f in s.psi] for op in s.op]
        s.levels = np.concatenate([s.d[1]-s.E[0], s.E[0]-s.d[2]])

    def series(s, w):  # Taylor coefficients of Sigma(w) in lam
        o = s.order; num = [0]*(o+1)
        for x, W, d, sg in ((s.x[0], s.W[1], s.d[1], 1), (s.x[1], s.W[2], s.d[2], -1)):
            D = (w - sg*(d - s.E[0]))[:, None]; y = [x[0]/D]
            for m in range(1, o+1):
                y.append((x[m] + sg*(W @ y[m-1]
                          - sum(s.E[k]*y[m-k] for k in range(1, m+1))))/D)
            for m in range(o+1):
                num[m] = num[m] + sum(x[k].T @ y[m-k] for k in range(m+1))
        B = [np.linalg.inv(num[0])]
        for m in range(1, o+1):
            B.append(-B[0] @ sum(num[k] @ B[m-k] for k in range(1, m+1)))
        return [-sum(s.norm[k]*B[m-k] for k in range(m+1)) for m in range(o+1)]

    def lehmann(s, lam):  # amplitudes X and pole energies E of the exact G
        e = [np.linalg.eigh(np.diag(d) + lam*W) for d, W in zip(s.d, s.W)]
        e0, psi = e[0][0][0], e[0][1][:, 0]
        X = np.hstack([(s.op[0] @ psi) @ e[1][1], (s.op[1] @ psi) @ e[2][1]])
        return X, np.concatenate([e[1][0]-e0, e0-e[2][0]]), e0, psi

    def sigma(s, w, X, E):
        return np.diag(w - s.eps) - np.linalg.inv((X/(w-E)) @ X.T)

def sigma_poles(X, E):  # exact poles of Sigma and their couplings (zero coupling: no pole)
    Q = null_space(X); om, V = np.linalg.eigh(Q.T @ (E[:, None]*Q))
    return om, (X*E) @ Q @ V

class ADC:
    def __init__(s, v, eps, no, spin, sig):
        n = len(eps); o = slice(0, no); w = slice(no, n); eo, ev = eps[o], eps[w]
        rows = np.where(spin == sig)[0]
        t = v[w, w, o, o]/(eo[None, None, :, None]+eo[None, None, None, :]
                           - ev[:, None, None, None]-ev[None, :, None, None])
        X = np.einsum('laqc,cbkl->abkq', v[o, w, :, w], t)
        U2p = .5*np.einsum('ablm,lmqk->abkq', t, v[o, o, :, o]) + X - X.transpose(1, 0, 2, 3)
        Y = np.einsum('jcpm,caim->ijap', v[o, w, :, o], t)
        U2h = .5*np.einsum('cdpa,cdij->ijap', v[w, w, :, w], t) + Y - Y.transpose(1, 0, 2, 3)
        s.P = np.array([(a, b, k) for a in range(no, n) for b in range(a+1, n)
                        for k in range(no) if spin[a]+spin[b]-spin[k] == sig])
        s.Hc = np.array([(i, j, a) for i in range(no) for j in range(i+1, no)
                         for a in range(no, n) if spin[i]+spin[j]-spin[a] == sig])
        a, b, k = (s.P[:, [m]] for m in range(3)); c, d, l = a.T, b.T, k.T
        Cp = ((k == l)*v[a, b, c, d] - (b == d)*v[a, l, c, k] - (a == c)*v[b, l, d, k]
              + (a == d)*v[b, l, c, k] + (b == c)*v[a, l, d, k])
        U1p = v[a, b, rows[None, :], k]; U2p = U2p[a-no, b-no, k, rows[None, :]]
        Kp = (eps[a]+eps[b]-eps[k]).ravel()
        i, j, a = (s.Hc[:, [m]] for m in range(3)); k, l, b = i.T, j.T, a.T
        Ch = (-1.0*(a == b)*v[i, j, k, l] + (i == k)*v[j, b, l, a] + (j == l)*v[i, b, k, a]
              - (i == l)*v[j, b, k, a] - (j == k)*v[i, b, l, a])
        U1h = v[i, j, rows[None, :], a]; U2h = U2h[i, j, a-no, rows[None, :]]
        s.K = np.concatenate([Kp, (eps[i]+eps[j]-eps[a]).ravel()])
        s.C = block_diag(Cp, Ch); s.U1 = np.vstack([U1p, U1h]); s.U2 = np.vstack([U2p, U2h])
        rho = np.zeros((n, n))
        rho[o, o] = -.5*np.einsum('abik,abjk->ij', t, t)
        rho[w, w] = .5*np.einsum('acij,bcij->ab', t, t)
        rho[o, w] = (.5*np.einsum('akcd,cdik->ia', v[w, o, w, w], t)
                     - .5*np.einsum('klic,ackl->ia', v[o, o, o, w], t))/(eo[:, None]-ev[None, :])
        rho[w, o] = rho[o, w].T
        s.S3 = np.einsum('prqs,rs->pq', v, rho)[np.ix_(rows, rows)]
    def M2(s, w):
        return s.U1.T @ (s.U1/(w-s.K)[:, None])
    def M3(s, w, U2=None, C=None):
        U2 = s.U2 if U2 is None else U2; C = s.C if C is None else C
        y = s.U1/(w-s.K)[:, None]
        return U2.T @ y + y.T @ U2 + y.T @ C @ y
    def M(s, w, lam=1.0, useC=1.0):
        U = lam*s.U1 + lam**2*s.U2
        return U.T @ np.linalg.solve(np.diag(w-s.K) - useC*lam*s.C, U)

def check_series(ex, ad, tol):
    for w in (0.1+0.3j, -0.9+0.2j, 1.7+0.1j):
        S = ex.series(w)
        assert abs(S[1]).max() < tol and abs(S[2]-ad.M2(w)).max() < tol
        assert abs(S[3]-ad.S3-ad.M3(w)).max() < tol and abs(S[3]).max() > 100*tol

# ---- random model without symmetry: 4 occupied + 4 virtual spin orbitals
rng = np.random.default_rng(1); n, no = 8, 4
eps = np.concatenate([rng.uniform(-1.5, -.5, no), rng.uniform(.5, 1.5, n-no)])
v = .03*rng.normal(size=(n,)*4)
v = v - v.transpose(1, 0, 2, 3); v = v - v.transpose(0, 1, 3, 2); v = v + v.transpose(2, 3, 0, 1)
h = np.diag(eps) - np.einsum('pkqk->pq', v[:, :no, :, :no])
z = np.zeros(n, int); ex = Exact(h, v, eps, no, z, 0, 3); ad = ADC(v, eps, no, z, 0)
check_series(ex, ad, 1e-11)
c = [m.toarray() for m in ex.c]; Hf = ex.H.toarray(); Wf = Hf - np.diag(ex.H0)
R = [m @ Wf - Wf @ m for m in c]
def embed(f):
    g = np.zeros(2**n); g[ex.idx[0]] = f; return g
phi, psi1 = embed(ex.psi[0]), embed(ex.psi[1])
JP = np.array([c[a].T @ (c[b].T @ (c[k] @ phi)) for a, b, k in ad.P])
JH = np.array([c[a].T @ (c[j] @ (c[i] @ phi)) for i, j, a in ad.Hc])
for f, U in ((phi, ad.U1), (psi1, ad.U2)):
    ref = np.vstack([JP @ np.array([r.T @ f for r in R]).T, JH @ np.array([r @ f for r in R]).T])
    assert abs(ref-U).max() < 1e-12
Wn = Wf - ex.E[1]*np.eye(2**n)
assert abs(block_diag(JP @ Wn @ JP.T, -(JH @ Wn @ JH.T).T) - ad.C).max() < 1e-12
X, E, e0, psi = ex.lehmann(1.0); psi = embed(psi); w = 0.1+0.3j; I = np.eye(2**n)
Ra = np.array([r.T @ psi for r in R]); Rr = np.array([r @ psi for r in R])
ca = np.array([m.T @ psi for m in c]); cr = np.array([m @ psi for m in c])
S = Ra @ ca.T + Rr @ cr.T
T = Ra @ np.linalg.solve(w*I-Hf+e0*I, Ra.T) + Rr @ np.linalg.solve(w*I+Hf-e0*I, Rr.T)
G0 = np.diag(1/(w-eps))
assert abs((X/(w-E)) @ X.T - G0 - G0 @ (S+T) @ G0).max() < 1e-11
drho = cr @ cr.T - np.diag((np.arange(n) < no)*1.0)
assert abs(S - np.einsum('prqs,rs->pq', v, drho)).max() < 1e-11
assert abs(S - ((X*E) @ X.T - np.diag(eps))).max() < 1e-11
om, cp = sigma_poles(X, E)
assert abs(ex.sigma(w, X, E) - S - (cp/(w-om)) @ cp.T).max() < 1e-10
expo = []
for useC in (1.0, 0.0):
    err = [np.linalg.norm(ex.sigma(w, *ex.lehmann(l)[:2]) - l**3*ad.S3 - ad.M(w, l, useC))
           for l in (0.1, 0.05)]
    expo.append(np.log2(err[0]/err[1]))
assert abs(expo[0]-4) < 0.25 and abs(expo[1]-3) < 0.25
A = block_diag(rng.normal(size=(len(ad.P),)*2), rng.normal(size=(len(ad.Hc),)*2)); A = A - A.T
Cg = ad.C + ad.K[:, None]*A - A*ad.K[None, :]
assert abs(ex.series(w)[3] - ad.S3 - ad.M3(w, ad.U2 - A @ ad.U1, Cg)).max() < 1e-10
print(f"random model: power of lam in ADC(3) error, with C {expo[0]:.2f}, without C {expo[1]:.2f}")

# ---- H2CO, RHF/STO-3G, 6 electrons in 6 orbitals
rCO, rCH, ang = 1.21, 1.10, 116.0
y, zz = rCH*np.sin(np.radians(ang/2)), -rCH*np.cos(np.radians(ang/2))
mol = gto.M(atom=f"C 0 0 0; O 0 0 {rCO}; H 0 {y} {zz}; H 0 {-y} {zz}", basis='sto-3g', verbose=0)
mf = scf.RHF(mol); mf.chkfile = None; mf.conv_tol = 1e-12; mf.conv_tol_grad = 1e-8; mf.kernel()
mc = mcscf.CASCI(mf, 6, 6); h1, ecore = mc.get_h1eff(); eri = ao2mo.restore(1, mc.get_h2eff(), 6)
act = np.arange(5, 11); lab = []
for m in act:
    wt = [sum(x*x for x, l in zip(mf.mo_coeff[:, m], mol.ao_labels()) if a in l) for a in ('px', 'py')]
    lab.append('b1' if wt[0] > 1e-6 else 'b2' if wt[1] > 1e-6 else 'a1')
assert lab[1:4] == ['b1', 'b2', 'b1']
n, no = 12, 6; so = np.arange(n)//2; spin = 1 - 2*(np.arange(n) % 2)
same = (spin[:, None] == spin[None, :])*1.0
g = (eri[np.ix_(so, so, so, so)]*same[:, :, None, None]*same[None, None]).transpose(0, 2, 1, 3)
v = g - g.transpose(0, 1, 3, 2); eps = mf.mo_energy[act][so]
ex = Exact(h1[np.ix_(so, so)]*same, v, eps, no, spin, 1, 5); ad = ADC(v, eps, no, spin, 1)
check_series(ex, ad, 1e-6)
X, E, e0, _ = ex.lehmann(1.0)
assert abs(e0 + ecore - mc.kernel()[0]) < 1e-7
print(f"H2CO geometry: r(CO) {rCO} A, r(CH) {rCH} A, angle HCH {ang} deg")
print(f"E(RHF) {mf.e_tot:.6f} Eh, E(full CI in active space) {e0+ecore:.6f} Eh")
print("active eps/Eh:", ", ".join(f"{l} {e:.5f}" for l, e in zip(lab, mf.mo_energy[act])))
print(f"configurations (one spin sector): 2p1h {len(ad.P)}, 2h1p {len(ad.Hc)}")
p = 2; Kd = ex.eps[1] + ex.eps[2] - ex.eps[3]
d = np.where(abs(ad.K-Kd) < 1e-9)[0]; rest = np.where(abs(ad.K-Kd) >= 1e-9)[0]; assert len(d) == 3
u = ad.U1[d, p]; Cd = ad.C[np.ix_(d, d)]; cs, vec = np.linalg.eigh(Cd); ws = (vec.T @ u)**2
print(f"block n^-1 pi^-1 pi*: K_d {Kd:.5f} Eh = {Kd*EV:.2f} eV")
for m, J in enumerate(d):
    name = " ".join(f"{q//2}{'ab'[q % 2]}" for q in ad.Hc[J-len(ad.P)])
    print(f"  (i j a)=({name}) U1 {u[m]:.5f} U2 {ad.U2[J, p]:.5f} C row",
          " ".join(f"{x:.5f}" for x in Cd[m]), "Eh")
Jn, Kn, Jns, Jps = eri[1, 1, 2, 2], eri[1, 2, 1, 2], eri[2, 2, 3, 3], eri[1, 1, 3, 3]
cq = -Jn + Kn + Jns + Jps; iq = np.argmin(ws)
assert abs(cs[iq]-cq) < 1e-10 and ws[iq] < 1e-14
print(f"J(n,pi) {Jn:.5f} K(n,pi) {Kn:.5f} J(n,pi*) {Jns:.5f} J(pi,pi*) {Jps:.5f} Eh; quartet c {cq:.5f} Eh")
for a in range(3):
    print(f"  c {cs[a]:.5f} Eh, w {ws[a]:.4e} Eh^2, K_d+c {Kd+cs[a]:.5f} Eh")
dist = abs(ex.levels-Kd); gap = dist[dist > 1e-9].min(); rad = 0.4*gap
zs = rad*np.exp(2j*np.pi*(np.arange(64)+.5)/64)
ser = np.array([[m[p, p] for m in ex.series(Kd+x)] for x in zs])
mom = lambda order, k: np.mean(ser[:, order]*zs**k).real  # coefficient of (w-K_d)^-k
print(f"nearest other H0 level {gap:.5f} Eh away, contour radius {rad:.5f} Eh")
for o in (2, 3, 4, 5):
    f = np.sum(ws*cs**(o-2))
    assert abs(mom(o, o-1)-f) < 1e-5*abs(f) and abs(mom(o, o)) < 1e-5*abs(f)
    print(f"order {o}: coeff of (w-K_d)^-{o-1}: contour {mom(o, o-1):.6e}, sum w c^{o-2} {f:.6e} Eh^{o}")
r_u = 2*u @ ad.U2[d, p]
r_c = 2*u @ ad.C[np.ix_(d, rest)] @ (ad.U1[rest, p]/(Kd-ad.K[rest]))
assert abs(mom(3, 1)-r_u-r_c) < 1e-5*ws.sum()
print(f"order 3 simple residue: U2 part {r_u:.4e}, off-block C part {r_c:.4e}, contour {mom(3, 1):.4e} Eh^2")
hs = 1e-3; pl = []
for l in (hs, -hs):
    om, cp = sigma_poles(*ex.lehmann(l)[:2]); m = abs(om-Kd) < rad
    assert m.sum() == 3; pl.append((om[m], cp[p, m]**2))
slope = (pl[0][0]-pl[1][0][::-1])/(2*hs); wex = (pl[0][1]+pl[1][1][::-1])/(2*hs**2)
assert abs(slope-cs).max() < 1e-4 and abs(wex-ws).max() < 1e-3*ws.sum()
print(f"exact d(level)/dlam at lam=0, uncoupled quartet (no pole) last (step {hs}):", " ".join(f"{x:.5f}" for x in slope), "Eh")
om, cp = sigma_poles(X, E); oa, va = np.linalg.eigh(np.diag(ad.K)+ad.C)
ra = (va.T @ (ad.U1+ad.U2)[:, p])**2; top = []
for name, o_, r_ in (("ADC(3)", oa, ra), ("exact", om, cp[p]**2)):
    m = np.where((o_ < 0) & (r_ > 1e-8))[0][::-1][:2]; top.append(o_[m[0]])
    for q in m:
        print(f"{name} pole of M_nn: {o_[q]:.5f} Eh = {o_[q]*EV:.2f} eV, residue {r_[q]:.4e} Eh^2")
assert abs(top[0]-top[1]) < abs(Kd-top[1])
Sinf = (X*E) @ X.T - np.diag(ex.eps)
print(f"Sigma_nn(inf): third order {ad.S3[p, p]:.5f} Eh, exact {Sinf[p, p]:.5f} Eh")
for name, w in (("eps_n", ex.eps[p]+1e-4), ("K_d+0.02", Kd+0.02)):
    print(f"w near {name} = {w:.5f}: M2 {ad.M2(w)[p, p]:.5f} M3 {ad.M3(w)[p, p]:.5f} ADC(3) "
          f"{ad.M(w)[p, p]:.5f} exact {(ex.sigma(w, X, E)-Sinf)[p, p]:.5f} Eh")
eta = 1e-3; w = Kd - np.sign(ws @ cs)*eta + 1j*eta; S = ex.series(w)
im = [(S[2]+S[3])[p, p].imag, ad.M(w)[p, p].imag, ex.sigma(w, X, E)[p, p].imag]
assert im[0] > 0 and im[1] < 0 and im[2] < 0
print(f"Im M_nn at w={w.real:.5f}+{eta}i: M2+M3 {im[0]:.3e}, ADC(3) {im[1]:.3e}, exact {im[2]:.3e} Eh")
def dyson(S, U, B):
    e, V = np.linalg.eigh(np.block([[np.diag(ex.eps)+S, U.T], [U, B]]))
    m = np.argmax(V[p]**2); return -e[m], np.sum(V[:6, m]**2)
m = np.argmax(X[p]**2)
res = [("Koopmans", -ex.eps[p], 1.0), ("ADC(2)", *dyson(0*ad.S3, ad.U1, np.diag(ad.K))),
       ("ADC(3)", *dyson(ad.S3, ad.U1+ad.U2, np.diag(ad.K)+ad.C)),
       ("full CI", -E[m], np.sum(X[:, m]**2))]
w = -res[2][1]
assert np.linalg.svd(np.diag(w-ex.eps)-ad.S3-ad.M(w), compute_uv=False).min() < 1e-9
for name, ip, ps in res:
    print(f"HOMO ionization energy {name}: {ip:.5f} Eh = {ip*EV:.3f} eV, pole strength {ps:.4f}")
print("all tests passed")
```

Printed output:

```
random model: power of lam in ADC(3) error, with C 4.04, without C 3.04
H2CO geometry: r(CO) 1.21 A, r(CH) 1.1 A, angle HCH 116.0 deg
E(RHF) -112.354145 Eh, E(full CI in active space) -112.415982 Eh
active eps/Eh: a1 -0.54611, b1 -0.44656, b2 -0.35411, b1 0.28481, a1 0.62768, b2 0.74174
configurations (one spin sector): 2p1h 36, 2h1p 36
block n^-1 pi^-1 pi*: K_d -1.08549 Eh = -29.54 eV
  (i j a)=(1a 2a 3a) U1 0.10811 U2 -0.01937 C row 0.36317 -0.01879 -0.20308 Eh
  (i j a)=(1a 2b 3b) U1 -0.01524 U2 -0.00208 C row -0.01879 0.54725 0.01899 Eh
  (i j a)=(1b 2a 3b) U1 0.12336 U2 -0.01730 C row -0.20308 0.01899 0.36296 Eh
J(n,pi) 0.51907 K(n,pi) 0.01899 J(n,pi*) 0.50711 J(pi,pi*) 0.57800 Eh; quartet c 0.58503 Eh
  c 0.15999 Eh, w 2.6793e-02 Eh^2, K_d+c -0.92550 Eh
  c 0.52836 Eh, w 3.4566e-04 Eh^2, K_d+c -0.55712 Eh
  c 0.58503 Eh, w 2.2350e-33 Eh^2, K_d+c -0.50045 Eh
nearest other H0 level 0.09245 Eh away, contour radius 0.03698 Eh
order 2: coeff of (w-K_d)^-1: contour 2.713825e-02, sum w c^0 2.713825e-02 Eh^2
order 3: coeff of (w-K_d)^-2: contour 4.469087e-03, sum w c^1 4.469087e-03 Eh^3
order 4: coeff of (w-K_d)^-3: contour 7.822717e-04, sum w c^2 7.822717e-04 Eh^4
order 5: coeff of (w-K_d)^-4: contour 1.607002e-04, sum w c^3 1.607002e-04 Eh^5
order 3 simple residue: U2 part -8.3924e-03, off-block C part -5.6816e-03, contour -1.4074e-02 Eh^2
exact d(level)/dlam at lam=0, uncoupled quartet (no pole) last (step 0.001): 0.15999 0.52836 0.58503 Eh
ADC(3) pole of M_nn: -0.55709 Eh = -15.16 eV, residue 4.5761e-04 Eh^2
ADC(3) pole of M_nn: -0.91470 Eh = -24.89 eV, residue 1.4681e-02 Eh^2
exact pole of M_nn: -0.60957 Eh = -16.59 eV, residue 4.4752e-04 Eh^2
exact pole of M_nn: -0.82391 Eh = -22.42 eV, residue 8.3778e-03 Eh^2
Sigma_nn(inf): third order -0.00697 Eh, exact -0.00691 Eh
w near eps_n = -0.35401: M2 0.04103 M3 -0.00619 ADC(3) 0.03618 exact 0.02910 Eh
w near K_d+0.02 = -1.06549: M2 1.37882 M3 10.48792 ADC(3) -0.05363 exact 0.10697 Eh
Im M_nn at w=-1.08649+0.001i: M2+M3 2.228e+03, ADC(3) -7.180e-04, exact -1.237e-02 Eh
HOMO ionization energy Koopmans: 0.35411 Eh = 9.636 eV, pole strength 1.0000
HOMO ionization energy ADC(2): 0.31589 Eh = 8.596 eV, pole strength 0.9472
HOMO ionization energy ADC(3): 0.32737 Eh = 8.908 eV, pole strength 0.9375
HOMO ionization energy full CI: 0.33368 Eh = 9.080 eV, pole strength 0.9433
all tests passed
```
